# Time constant for hydrogen passivation of Si/SiO2 interface defects at 673 K: verification in Python

```python
# Result under test: interface dangling bonds (Pb centres) at Si/SiO2 react by
#   Pb + H2 -> PbH + H,  k = k0 exp(-E/(kB T)),
# and at fixed dissolved H2 concentration c their density N decays with
#   tau = 1/(k c), which is about 5 s at 673 K.
# Symbols: N0 initial Pb density, L oxide thickness, D diffusivity of H2 in
# the oxide, sigma Gaussian spread of the barrier E, kd PbH dissociation rate.
# The formulas use cm and eV; the diffusion-reaction test uses SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

kB_eV = const.k / const.e
k0, E, c, T = 9.8e-8, 1.51, 4e17, 673.0          # cm3/s, eV, cm^-3, K
N0, L, D = 5e12, 1e-5, 2e-7                      # cm^-2, cm, cm2/s (rough)
sigma, E_diss, nu_diss = 0.06, 2.8, 1e13         # eV, eV, 1/s (rough)


def time_constant(temperature, barrier=E, concentration=c):
    rate = k0 * np.exp(-barrier / (kB_eV * temperature))
    return 1.0 / (rate * concentration)


kT = kB_eV * T
boltzmann = np.exp(-E / kT)
k = k0 * boltzmann
tau = time_constant(T)
assert 4.5 < tau < 5.5


# Diffusion-reaction model of the oxide, in SI units.
# State: H2 concentration / c in each cell, then unpassivated fraction.
def unpassivated(t_end, gas_supply, cells=40):
    k_si = k0 * 1e-6 * np.exp(-E * const.e / (const.k * T))
    c_si, N0_si, L_si, D_si = c * 1e6, N0 * 1e4, L * 1e-2, D * 1e-4
    dx = L_si / cells

    def rhs(t, y):
        h, n = y[:-1], y[-1]
        flux = np.zeros(cells + 1)
        flux[1:-1] = -D_si * np.diff(h) / dx
        if gas_supply:
            flux[0] = D_si * (1.0 - h[0]) / (dx / 2)
        reaction = k_si * c_si * h[-1] * n
        flux[-1] = reaction * N0_si / c_si
        return np.append(-np.diff(flux) / dx, -reaction)

    start = np.zeros(cells + 1) if gas_supply else np.ones(cells + 1)
    start[-1] = 1.0
    sol = solve_ivp(rhs, (0, t_end), start, method="Radau",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[-1, -1]


# Oxide initially empty, fed by gas: tau must emerge, with a small delay.
n_open = unpassivated(tau, True)
assert abs(n_open * np.e - 1) < 1e-3
damkohler = k * N0 * L / D
fill_delay = L**2 / (2 * D)
delay = fill_delay + damkohler * tau * (1 - np.exp(-1))
delay_numeric = tau * (np.log(n_open) + 1)
assert abs(delay_numeric / delay - 1) < 0.03     # cell size error about 1 %

# Sealed oxide: the dissolved H2 is consumed and not replaced, and the
# released H atoms are taken as lost. If they paired up again to H2, the
# stock would suffice to passivate every site.
stock = c * L
reacted = N0 * (1 - np.exp(-1))
t_sealed = L / (k * (N0 - stock)) * np.log(
    stock * (N0 - reacted) / (N0 * (stock - reacted)))
assert abs(unpassivated(t_sealed, False) * np.e - 1) < 1e-3
sealed_limit = 1 - stock / N0
assert abs(unpassivated(600.0, False) - sealed_limit) < 1e-4

# Sensitivity to temperature, against a finite difference.
slope = -E / (kB_eV * T**2)
slope_fd = np.log(time_constant(T + 0.01) / time_constant(T - 0.01)) / 0.02
assert abs(slope_fd / slope - 1) < 1e-5

# Gaussian spread of barriers, averaged by quadrature.
z = np.linspace(-8, 8, 4001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
s = sigma / kT


def remaining_spread(x):
    """Unpassivated fraction at time x*tau with a spread of barriers."""
    return float(np.sum(weight * np.exp(-x * np.exp(-s * z))))


speedup = np.exp(s**2 / 2)
assert abs((1 - remaining_spread(1e-6)) / 1e-6 / speedup - 1) < 1e-4
assert remaining_spread(0.1) < np.exp(-0.1)
assert remaining_spread(5.0) > np.exp(-5.0)
t_e_spread = tau * brentq(lambda x: remaining_spread(x) - np.exp(-1), 0.01, 50)
t99 = tau * np.log(100)
t99_spread = tau * brentq(lambda x: remaining_spread(x) - 0.01, 1, 500)
assert t99_spread > t99

# Thermal dissociation of PbH: steady state against a two-state rate matrix.
kd = nu_diss * np.exp(-E_diss / kT)
residual = kd * tau / (1 + kd * tau)
rates = np.array([[-1 / tau, kd], [1 / tau, -kd]])
steady = expm(rates * 40 * tau) @ np.array([1.0, 0.0])
assert abs(steady[0] / residual - 1) < 1e-5


# Released H atoms: count events one by one, mean waiting time tau/n each.
def event_time(sites_per_event, sites=200000):
    left = np.arange(sites, int(sites / np.e), -sites_per_event)
    return float(np.sum(tau / left))


assert abs(event_time(1) / tau - 1) < 1e-4
tau_reuse = event_time(2)
assert abs(tau_reuse / (tau / 2) - 1) < 1e-4

# Comparisons: gas density, diluted hydrogen, temperature of use.
gas_density = const.atm / (const.k * T) * 1e-6
tau_gas = time_constant(T, concentration=gas_density)
h2_share, t_anneal = 0.05, 1800.0
tau_forming = time_constant(T, concentration=h2_share * c)
tau_300 = time_constant(300.0)

print(f"prefactor k0 = {k0:.2e} cm3/s")
print(f"barrier E = {E:.2f} eV")
print(f"dissolved H2 concentration c = {c:.1e} cm^-3")
print(f"temperature T = {T:.0f} K = {T - const.zero_Celsius:.0f} C")
print(f"thermal energy kB T = {kT:.5f} eV")
print(f"exponent E/(kB T) = {E / kT:.3f}")
print(f"Boltzmann factor = {boltzmann:.3e}")
print(f"rate constant k = {k:.3e} cm3/s")
print(f"passivation frequency k c = {k * c:.4f} 1/s")
print(f"TIME CONSTANT tau = {tau:.2f} s")
print(f"time to 99 % passivation, one barrier = {t99:.1f} s")
print(f"d ln(tau)/dT = {slope:.4f} 1/K")
print(f"tau at 663 K = {time_constant(663.0):.2f} s")
print(f"tau at 683 K = {time_constant(683.0):.2f} s")
print(f"tau for E = 1.49 eV = {time_constant(T, 1.49):.2f} s")
print(f"tau for E = 1.53 eV = {time_constant(T, 1.53):.2f} s")
print(f"rough Pb density N0 = {N0:.1e} cm^-2")
print(f"rough oxide thickness L = {L * 1e7:.0f} nm")
print(f"rough H2 diffusivity D = {D:.1e} cm2/s")
print(f"filling delay L^2/(2D) = {fill_delay:.2e} s")
print(f"supply ratio Da = k N0 L/D = {damkohler:.2e}")
print(f"total supply delay, formula = {delay:.2e} s")
print(f"total supply delay, simulated = {delay_numeric:.2e} s")
print(f"simulated unpassivated fraction at tau = {n_open:.5f}")
print(f"1/e for comparison = {np.exp(-1):.5f}")
print(f"H2 stock in oxide c L = {stock:.1e} cm^-2")
print(f"sealed oxide, released H lost: 1/e time = {t_sealed:.1f} s")
print(f"sealed oxide, released H lost: never passivated = {sealed_limit:.2f}")
print(f"rough barrier spread sigma = {sigma:.2f} eV")
print(f"spread: initial rate multiplied by {speedup:.2f}")
print(f"spread: 1/e time = {t_e_spread:.2f} s")
print(f"spread: time to 99 % passivation = {t99_spread:.0f} s")
print(f"rough dissociation barrier = {E_diss:.1f} eV")
print(f"rough attempt frequency = {nu_diss:.0e} 1/s")
print(f"dissociation rate kd = {kd:.1e} 1/s")
print(f"steady unpassivated fraction = {residual:.1e}")
print(f"tau if every released H passivates = {tau_reuse:.2f} s")
print(f"ideal-gas H2 density at 1 atm = {gas_density:.2e} cm^-3")
print(f"dissolved/gas density ratio = {c / gas_density:.3f}")
print(f"false tau from gas density = {tau_gas:.2f} s")
print(f"forming gas H2 share = {100 * h2_share:.0f} %")
print(f"forming gas tau = {tau_forming:.0f} s")
print(f"forming gas anneal time = {t_anneal / 60:.0f} min")
print(f"left after anneal, one barrier, without PbH dissociation = "
      f"{np.exp(-t_anneal / tau_forming):.1e}")
print(f"left after anneal, with spread = "
      f"{remaining_spread(t_anneal / tau_forming):.1e}")
print(f"extrapolated tau at 300 K = {tau_300:.1e} s"
      f" = {tau_300 / const.year:.1e} years")
print("PASS")
```

Running it gives:

```
prefactor k0 = 9.80e-08 cm3/s
barrier E = 1.51 eV
dissolved H2 concentration c = 4.0e+17 cm^-3
temperature T = 673 K = 400 C
thermal energy kB T = 0.05799 eV
exponent E/(kB T) = 26.037
Boltzmann factor = 4.924e-12
rate constant k = 4.826e-19 cm3/s
passivation frequency k c = 0.1930 1/s
TIME CONSTANT tau = 5.18 s
time to 99 % passivation, one barrier = 23.9 s
d ln(tau)/dT = -0.0387 1/K
tau at 663 K = 7.67 s
tau at 683 K = 3.54 s
tau for E = 1.49 eV = 3.67 s
tau for E = 1.53 eV = 7.31 s
rough Pb density N0 = 5.0e+12 cm^-2
rough oxide thickness L = 100 nm
rough H2 diffusivity D = 2.0e-07 cm2/s
filling delay L^2/(2D) = 2.50e-04 s
supply ratio Da = k N0 L/D = 1.21e-04
total supply delay, formula = 6.45e-04 s
total supply delay, simulated = 6.40e-04 s
simulated unpassivated fraction at tau = 0.36792
1/e for comparison = 0.36788
H2 stock in oxide c L = 4.0e+12 cm^-2
sealed oxide, released H lost: 1/e time = 11.6 s
sealed oxide, released H lost: never passivated = 0.20
rough barrier spread sigma = 0.06 eV
spread: initial rate multiplied by 1.71
spread: 1/e time = 5.50 s
spread: time to 99 % passivation = 84 s
rough dissociation barrier = 2.8 eV
rough attempt frequency = 1e+13 1/s
dissociation rate kd = 1.1e-08 1/s
steady unpassivated fraction = 5.6e-08
tau if every released H passivates = 2.59 s
ideal-gas H2 density at 1 atm = 1.09e+19 cm^-3
dissolved/gas density ratio = 0.037
false tau from gas density = 0.19 s
forming gas H2 share = 5 %
forming gas tau = 104 s
forming gas anneal time = 30 min
left after anneal, one barrier, without PbH dissociation = 2.9e-08
left after anneal, with spread = 8.6e-03
extrapolated tau at 300 K = 5.9e+14 s = 1.9e+07 years
PASS
```
